# Resonances of Exact Ring-Polymer Propagation and Their Removal by the Cayley Transform: test program

```python
# Ring polymer, P beads, spring matrix W (eigenvalues w_k^2, w_k = 2 wP sin(pi k/P),
# wP = P/(beta hbar)), state z=(q,v), generator A=[[0,I],[-W,0]], step h.
# E = exp(hA), C = (I-hA/2)^-1 (I+hA/2), B = half kick v -> v-(h/2)Kq, K = Hessian/mass.
# Tested: on internal modes E is strongly stable iff (w_k+w_l)h is not in 2 pi Z;
# C always is; BCB is iff h^2 K < 4 and W+K > 0.  For K = Om^2, BEB is unstable for
# n pi - 2 phi < w h < n pi, tan(phi) = Om^2 h/(2w).  rho = spectral radius.
# Q(z) = v.q' - q.v' with z' = f(S) z is an invariant quadratic form of symplectic S.
import numpy as np, sympy as sp
from scipy.linalg import expm, solve, eigvals, eigvalsh, eigh, inv
from scipy.optimize import brentq
from scipy import constants as sc
rng = np.random.default_rng(7); pi = np.pi
def spring(P, wP):
    T = np.roll(np.eye(P), 1, axis=0); return wP**2*(2*np.eye(P) - T - T.T)
def freqs(P, wP): return 2*wP*np.sin(pi*np.arange(P)/P)
def gen(W):
    n = len(W); return np.block([[0*W, np.eye(n)], [-W, 0*W]])
def exact(W, h): return expm(h*gen(W))
def cayley(W, h):
    A = gen(W); I = np.eye(len(A)); return solve(I - h*A/2, I + h*A/2)
def kick(K, h):
    I = np.eye(len(K)); return np.block([[I, 0*K], [-h*K/2, I]])
def step(free, W, K, h): return kick(K, h) @ free(W, h) @ kick(K, h)
def rho(S): return np.abs(eigvals(S)).max()
def Jm(n): return np.block([[np.zeros((n, n)), -np.eye(n)], [np.eye(n), np.zeros((n, n))]])
def Qmat(F):
    G = Jm(len(F)//2) @ F; return (G + G.T)/2
def perturb(S, eps):
    G = rng.normal(size=S.shape); G = G + G.T; G /= np.linalg.norm(G, 2)
    return S @ expm(eps*Jm(len(S)//2) @ G)
def phi(w, h, Om): return np.arctan(Om**2*h/(2*w))

# symbolic single-mode Cayley results
w, hs, O, q, v, t = sp.symbols('w h O q v t', positive=True)
A = sp.Matrix([[0, 1], [-w**2, 0]]); x = w**2*hs**2/4
C = (sp.eye(2) - hs*A/2).inv()*(sp.eye(2) + hs*A/2)
assert sp.simplify(C - sp.Matrix([[1-x, hs], [-w**2*hs, 1-x]])/(1+x)) == sp.zeros(2)
assert sp.simplify(C.det() - 1) == 0
z = C*sp.Matrix([q, v]); assert sp.simplify(z[1]**2 + w**2*z[0]**2 - v**2 - w**2*q**2) == 0
assert sp.simplify(v*z[0] - q*z[1] - hs*(w**2*q**2 + v**2)/(1+x)) == 0
Bs = sp.Matrix([[1, 0], [-hs*O**2/2, 1]]); Ms = Bs*C*Bs
assert sp.simplify(Ms.trace()/2 - (1 - x - O**2*hs**2/2)/(1+x)) == 0
z = Ms*sp.Matrix([q, v]); a2 = (1 - O**2*hs**2/4)*(w**2 + O**2)
assert sp.simplify(z[1]**2 + a2*z[0]**2 - v**2 - a2*q**2) == 0
half = (C.trace()/2).subs({w: 1, hs: t})
assert sp.series(half - sp.cos(t - t**3/12), t, 0, 6).removeO() == 0

for P in (2, 5, 8, 33):
    assert np.allclose(eigvalsh(spring(P, 1.3)), np.sort(freqs(P, 1.3)**2), atol=1e-11)
    one = np.r_[np.zeros(P), np.ones(P)]          # free centroid drifts in both schemes
    for free in (exact, cayley):
        assert np.allclose(free(spring(P, 1.3), .7) @ one, np.r_[.7*np.ones(P), np.ones(P)])

# w h = n pi: free block is +-I, linear growth under any kick, random perturbations
P = 8; W = spring(P, 1.0); u = (-1.0)**np.arange(P); Wi = np.diag(freqs(P, 1.0)[1:]**2)
for n in (1, 2, 3):
    h = n*pi/2; z0 = np.r_[u, 0.3*u]
    assert np.allclose(exact(W, h) @ z0, (-1)**n*z0, atol=1e-11)
    M = step(exact, W, 1e-4*np.eye(P), h); zz = np.r_[u, 0*u]
    for _ in range(1000): zz = M @ zz
    assert abs(abs(zz[P:] @ u/P)/(1000*1e-4*h) - 1) < 1e-6
    S = exact(Wi, h)
    assert np.linalg.norm(np.linalg.matrix_power(S, 1001), 2) < 2.01
    assert max(rho(perturb(S, 1e-5)) for _ in range(40)) > 1 + 1e-7
    assert max(rho(perturb(cayley(Wi, h), 1e-5)) for _ in range(40)) < 1 + 1e-10

# instability bands and growth for uniform K
Om = 0.3; wk = freqs(P, 1.0)[1:]; count = [0, 0]
for h in np.linspace(0.05, 6.5, 300):
    d = np.mod(wk*h, pi) - (pi - 2*phi(wk, h, Om))
    if min(np.abs(d).min(), np.abs(np.sin(wk*h)).min()) < 2e-3: continue
    r = rho(step(exact, W, Om**2*np.eye(P), h)); bad = bool((d > 0).any())
    assert bad == (r > 1 + 1e-7); count[bad] += 1
    ht = np.abs(np.cos(wk*h + phi(wk, h, Om))/np.cos(phi(wk, h, Om))).max()
    assert abs(np.log(r) - np.arccosh(max(ht, 1))) < 1e-8
    assert rho(step(cayley, W, Om**2*np.eye(P), h)) < 1 + 1e-8
assert min(count) > 20
h = brentq(lambda s: 2*s + phi(2, s, Om) - pi, 1, 2, xtol=1e-14)
r = rho(step(exact, np.array([[4.]]), np.array([[Om**2]]), h))
assert abs(np.log(r) - np.arcsinh(Om**2*h/4)) < 1e-10

# sum and difference resonances, P = 6, wP = 1
w6 = np.sort(freqs(6, 1.0)[1:]); Wi = np.diag(w6**2); w1, w2 = w6[0], w6[2]; kap = 1e-3
K = np.zeros((5, 5)); K[0, 2] = K[2, 0] = kap; hsum = 2*pi/(w1 + w2)
assert np.abs(np.sin(w6*hsum)).min() > 0.5
lam = eigvals(step(exact, Wi, K, hsum)); gsum = np.log(np.abs(lam).max())
tau = 2*np.cos(w1*hsum) + 1j*hsum*kap*np.sin(w1*hsum)/np.sqrt(w1*w2)
assert np.abs(lam + 1/lam - tau).min() < 1e-10
gform = hsum*kap/(2*np.sqrt(w1*w2)); assert abs(gsum/gform - 1) < 1e-2
assert rho(step(exact, Wi, K, 2*pi/(w2 - w1))) < 1 + 1e-9
Kb = kap*np.diag(1 + np.cos(2*pi*np.arange(6)/6))   # bead-diagonal, mode coupling kap/2
hb = 2*pi/(w1 + w2 + kap/2*(1/w1 + 1/w2))
gb = np.log(rho(step(exact, spring(6, 1.), Kb, hb))); gbf = hb*kap/(4*np.sqrt(w1*w2))
assert abs(gb/gbf - 1) < 2e-2
assert rho(step(cayley, spring(6, 1.), Kb, hb)) < 1 + 1e-9
# non-resonant E with angles on both sides of pi: interpolated form is definite
S = exact(Wi, 2.5); th = 2.5*w6[[0, 2, 4]]
pc = np.polyfit(np.cos(th), np.sign(np.sin(th)), 2)
def fpoly(S):
    c = (S + inv(S))/2; return S @ (pc[0]*c @ c + pc[1]*c + pc[2]*np.eye(len(S)))
e = eigvalsh(Qmat(S)); assert e[0] < -0.1 and e[-1] > 0.1
for _ in range(20):
    Sp = perturb(S, 1e-3); Qp = Qmat(fpoly(Sp))
    assert eigvalsh(Qp)[0] > 0.1 and np.allclose(Sp.T @ Qp @ Sp, Qp, atol=1e-9)
    assert rho(Sp) < 1 + 1e-10

# free Cayley map: phases and strong stability within the radius given by Q
for P in (4, 16, 48):
    wk = freqs(P, P/25.)[1:]
    for h in (0.3, pi/wk.max(), 5.0):
        S = cayley(np.diag(wk**2), h)
        ang = np.sort(np.abs(np.angle(eigvals(S))))[::2]
        assert np.allclose(ang, np.sort(2*np.arctan(wk*h/2)), atol=1e-9)
        qmin = eigvalsh(Qmat(S))[0]; assert qmin > 0
        for _ in range(4):
            Sp = perturb(S, qmin/(2*np.linalg.norm(S, 2)))
            assert np.linalg.norm(Sp - S, 2) < qmin and rho(Sp) < 1 + 1e-9

# BCB with random bead-dependent Hessians
cnt = [0, 0, 0]
for _ in range(300):
    P = int(rng.integers(2, 21)); W = spring(P, rng.uniform(.2, 2)); h = rng.uniform(.3, 2.5)
    K = np.diag(rng.uniform(-.3, 1) + rng.uniform(-.5, .5, P)); I = np.eye(P)
    M = step(cayley, W, K, h); D = inv(I + h*h*W/4); F = I - h*h*K/4
    Q = np.block([[4/h*(F - F @ D @ F), 0*I], [0*I, h*D]])
    assert np.allclose(Qmat(M), Q, atol=1e-9)
    m1, m2 = eigvalsh(4*F)[0], h*h*eigvalsh(W + K)[0]
    if min(abs(m1), abs(m2)) < 1e-2: continue
    ok = m1 > 0 and m2 > 0; r = rho(M)
    assert (r < 1 + 1e-8) if ok else (r > 1 + 1e-4)
    assert ok == (eigvalsh(Qmat(M))[0] > 0)
    cnt[0 if ok else 1 if m1 < 0 else 2] += 1
assert min(cnt) >= 5

# limit: alternating Hessian at w h = 2
W1 = np.array([[1.]]); Ka = np.array([[.05]]); Cn = cayley(W1, 2.)
M2 = kick(Ka, 2) @ Cn @ kick(-Ka, 2) @ kick(-Ka, 2) @ Cn @ kick(Ka, 2)
assert abs(np.trace(M2) + 2 + 0.1**2) < 1e-12 and rho(M2) > 1.05
assert max(rho(step(cayley, W1, s*Ka, 2.)) for s in (1, -1)) < 1 + 1e-12

# worked example
T, nu, P, h = 300., 3000., 32, 1.2
bh = sc.hbar/(sc.k*T)*1e15; Om = 2*pi*sc.c*100*nu*1e-15; wP = P/bh; y = (Om*h/2)**2
print(f"T = {T:.0f} K, P = {P}, h = {h} fs, well wavenumber = {nu:.0f} cm^-1")
print(f"beta hbar = {bh:.4f} fs, Omega = {Om:.5f} 1/fs, omega_P = {wP:.5f} 1/fs")
print(f"Omega h = {Om*h:.5f}, y = (Omega h/2)^2 = {y:.5f}, 2/Omega = {2/Om:.4f} fs")
W = spring(P, wP); K = Om**2*np.eye(P); wk = freqs(P, wP); g = {}
for k in (14, 15, 16):
    th = wk[k]*h; ph = phi(wk[k], h, Om); ht = np.cos(th + ph)/np.cos(ph); xk = th*th/4
    g[k] = np.arccosh(max(abs(ht), 1))
    print(f"k={k}: omega = {wk[k]:.5f} 1/fs, theta = {th:.5f}, phi = {ph:.5f}, pi-2phi = {pi-2*ph:.5f} rad")
    print(f"k={k}: exact half trace = {ht:.6f}, growth = {g[k]:.5f} per step")
    print(f"k={k}: Cayley angle = {2*np.arctan(th/2):.5f} rad, x = {xk:.5f}, half trace = {(1-xk-2*y)/(1+xk):.6f}")
ME, MC = step(exact, W, K, h), step(cayley, W, K, h); lam = np.abs(eigvals(ME))
assert abs(np.log(lam.max()) - g[16]) < 1e-9
print(f"unstable modes (exact) = {(lam > 1+1e-6).sum()}, rho exact = {lam.max():.6f}, rho Cayley = {rho(MC):.6f}")
print(f"amplitude e-folding time (exact) = {h/g[16]:.2f} fs")
ev, U = eigh(W + K); z0 = np.r_[U @ (rng.normal(size=P)/np.sqrt(ev)), rng.normal(size=P)]
H = lambda z: .5*(z[P:] @ z[P:] + z[:P] @ (W + K) @ z[:P])
zz = z0.copy(); HE = [H(zz)]
for _ in range(600): zz = ME @ zz; HE.append(H(zz))
gt = np.log(HE[600]/HE[500])/200; assert abs(gt/g[16] - 1) < 1e-3
print(f"trajectory growth = {gt:.5f} per step, log10(H/H0) after 200 steps = {np.log10(HE[200]/HE[0]):.2f}")
zz = z0.copy(); HC = []
for _ in range(20000): zz = MC @ zz; HC.append(H(zz)/HE[0])
assert 1 - y <= min(HC) and max(HC) <= 1/(1 - y)
print(f"Cayley H/H0 over 20000 steps in [{min(HC):.4f}, {max(HC):.4f}], bounds [{1-y:.4f}, {1/(1-y):.4f}]")
for Pn in (8, 16, 32, 64, 128):
    W = spring(Pn, Pn/bh); K = Om**2*np.eye(Pn); wm = 2*Pn/bh
    h1 = brentq(lambda s: (Om*s/2)**2*np.tan(wm*s/2)/(wm*s/2) - 1, 1e-6, pi/wm*(1 - 1e-9))
    assert h1 < min(2/Om, pi/wm)
    for f in (0.3, 0.7, 0.999): assert rho(step(exact, W, K, f*h1)) < 1 + 1e-7
    assert rho(step(exact, W, K, 1.001*h1)) > 1 + 1e-4
    assert rho(step(cayley, W, K, 1.001*h1)) < 1 + 1e-7
    assert rho(step(cayley, W, K, .999*2/Om)) < 1 + 1e-6
    assert rho(step(cayley, W, K, 1.001*2/Om)) > 1.01
    gap = pi - np.abs(np.angle(eigvals(cayley(W, h)))).max()
    assert abs(gap - 2*np.arctan(2/(wm*h))) < 1e-8
    print(f"P={Pn}: exact first unstable h = {h1:.4f} fs, pi/omega_max = {pi/wm:.4f} fs, Cayley gap at h = {gap:.4f} rad")
assert abs(gap*wm*h/4 - 1) < 0.02
print(f"P=128: 4/(omega_max h) = {4/(wm*h):.4f} rad")
print(f"P=6, omega_P=1: omega_1 = {w1:.5f}, omega_2 = {w2:.5f}, kappa = {kap}, h_sum = {hsum:.5f}")
print(f"  angles = {w1*hsum:.5f}, {w2*hsum:.5f}, {w6[4]*hsum:.5f} rad; growth = {gsum:.4e}, formula = {gform:.4e} per step")
print(f"  bead-diagonal K: h = {hb:.5f}, growth = {gb:.4e}, formula = {gbf:.4e} per step")
print(f"random K trials: stable {cnt[0]}, h^2K<4 violated {cnt[1]}, only W+K>0 violated {cnt[2]}")
print(f"alternating K (omega=1, h=2, kappa={Ka[0,0]}): two-step trace = {np.trace(M2):.4f}, rho = {rho(M2):.5f}")
print("all good")
```

It prints:

```
T = 300 K, P = 32, h = 1.2 fs, well wavenumber = 3000 cm^-1
beta hbar = 25.4608 fs, Omega = 0.56510 1/fs, omega_P = 1.25684 1/fs
Omega h = 0.67811, y = (Omega h/2)^2 = 0.11496, 2/Omega = 3.5392 fs
k=14: omega = 2.46537 1/fs, theta = 2.95845, phi = 0.07756, pi-2phi = 2.98647 rad
k=14: exact half trace = -0.997429, growth = 0.00000 per step
k=14: Cayley angle = 1.95268 rad, x = 2.18810, half trace = -0.444785
k=15: omega = 2.50157 1/fs, theta = 3.00188, phi = 0.07644, pi-2phi = 2.98871 rad
k=15: exact half trace = -1.000922, growth = 0.04294 per step
k=15: Cayley angle = 1.96617 rad, x = 2.25282, half trace = -0.455832
k=16: omega = 2.51367 1/fs, theta = 3.01640, phi = 0.07608, pi-2phi = 2.98944 rad
k=16: exact half trace = -1.001692, growth = 0.05816 per step
k=16: Cayley angle = 1.97062 rad, x = 2.27467, half trace = -0.459464
unstable modes (exact) = 3, rho exact = 1.059880, rho Cayley = 1.000000
amplitude e-folding time (exact) = 20.63 fs
trajectory growth = 0.05816 per step, log10(H/H0) after 200 steps = 7.01
Cayley H/H0 over 20000 steps in [0.9816, 1.0554], bounds [0.8850, 1.1299]
P=8: exact first unstable h = 2.9514 fs, pi/omega_max = 4.9992 fs, Cayley gap at h = 2.4205 rad
P=16: exact first unstable h = 2.0872 fs, pi/omega_max = 2.4996 fs, Cayley gap at h = 1.8494 rad
P=32: exact first unstable h = 1.1898 fs, pi/omega_max = 1.2498 fs, Cayley gap at h = 1.1710 rad
P=64: exact first unstable h = 0.6171 fs, pi/omega_max = 0.6249 fs, Cayley gap at h = 0.6402 rad
P=128: exact first unstable h = 0.3115 fs, pi/omega_max = 0.3125 fs, Cayley gap at h = 0.3285 rad
P=128: 4/(omega_max h) = 0.3315 rad
P=6, omega_P=1: omega_1 = 1.00000, omega_2 = 1.73205, kappa = 0.001, h_sum = 2.29981
  angles = 2.29981, 3.98338, 4.59961 rad; growth = 8.7374e-04, formula = 8.7374e-04 per step
  bead-diagonal K: h = 2.29914, growth = 4.3684e-04, formula = 4.3674e-04 per step
random K trials: stable 166, h^2K<4 violated 34, only W+K>0 violated 95
alternating K (omega=1, h=2, kappa=0.05): two-step trace = -2.0100, rho = 1.10512
all good
```
